# Hoffmann differential evaluation of Hall data: indium and boron in silicon

The hole density $p(T)$ from a Hall measurement fixes the Fermi level at each temperature. Differentiating $p$ with respect to that Fermi level gives a sum of peaked terms, one for each acceptor level. This page derives the peak function for p-type silicon with two acceptors, boron and indium, and some compensating donors.

## Premises and conventions

- Energies are counted upward from the valence band edge: $\zeta = E_F - E_V$, and acceptor $i$ (B or In) has its level at $E_i$, with $E_{\rm In} > E_{\rm B}$.
- The Hall factor is taken as 1, so the Hall density is $p$.
- Holes are non-degenerate in a parabolic band with a temperature-independent mass $m_h$:
$$p = N_V e^{-\zeta/kT},\qquad N_V = 2\left(\frac{m_h kT}{2\pi\hbar^2}\right)^{3/2}. \tag{1}$$
- Each acceptor has one level, without excited states. The $E_i$ and the common degeneracy factor $g$ do not depend on temperature.
- All compensating donors, of density $N_D$, are ionised. Free electrons are neglected.
- The evaluation uses a stretch of data on which $\zeta$ rises with $T$, so that $T$ and $p$ are functions of $\zeta$.

Inverting (1) gives the Fermi level from the data: $\zeta(T) = kT\ln(N_V/p)$.

## Step 1: neutrality

With $x_i = (E_i-\zeta)/kT$, the ionised fraction of acceptor $i$ is
$$f_i = \frac{1}{1+g e^{x_i}}. \tag{2}$$
Positive charge (holes and donors) balances negative charge (ionised acceptors):
$$p + N_D = \sum_i N_i f_i. \tag{3}$$

## Step 2: differentiate along the measured curve

$N_D$ is constant, so it drops out of the derivative of (3). Temperature changes along the curve, so $x_i$ depends on $\zeta$ both directly and through $T$. Writing $\lambda = d\ln T/d\zeta$,
$$\frac{dx_i}{d\zeta} = -\frac{1}{kT}\left[1+(E_i-\zeta)\lambda\right],\qquad \frac{df_i}{dx_i} = -\frac{g e^{x_i}}{(1+g e^{x_i})^2}.$$
The two minus signs cancel in the product. The Hoffmann function $H$ is therefore
$$H \equiv kT\frac{dp}{d\zeta} = \sum_i N_i w_i\left[1+(E_i-\zeta)\lambda\right],\qquad w_i = \frac{g e^{x_i}}{(1+g e^{x_i})^2} = f_i(1-f_i). \tag{4}$$
No explicit $N_D$ term is left. Compensation still acts on $H$, because it helps to set the path $T(\zeta)$. Once the $N_i$ and $E_i$ are known, $N_D$ follows from (3).

## Step 3: the weight at fixed temperature

Put $u_i = x_i + \ln g$. Then $w_i = 1/[4\cosh^2(u_i/2)]$, which has these properties:

- Its maximum is at $u_i=0$, that is, at $\zeta = E_i + kT\ln g$, where half of the acceptors are ionised.
- Its maximum value is $1/4$.
- It falls to half of that where $\cosh(u_i/2)=\sqrt2$, so its full width at half maximum in $\zeta$ is $4\ln(1+\sqrt2)\,kT$, or 3.53 $kT$.

## Step 4: what the bracket does

The factor $\lambda$ follows from the same premises. Differentiating the logarithm of (1), with $N_V\propto T^{3/2}$, and multiplying by $kT\,p$ gives
$$H = p\left[\left(\zeta+\tfrac32 kT\right)\lambda - 1\right].$$
Let $S=\sum_i N_i w_i$ and $M=\sum_i N_i w_i(E_i-\zeta)$, so that (4) reads $H=S+M\lambda$. Equating the two forms yields
$$\lambda = \frac{S+p}{p\left(\zeta+\tfrac32 kT\right)-M}. \tag{5}$$

Now keep one level, with the weights of the others set to zero, and write $a = E/kT+\tfrac32$. Here $E-\zeta = kT(u-\ln g)$, and inserting (5) into (4) gives
$$H = N w\,\frac{a}{a+\left(1+Nw/p\right)(\ln g-u)}. \tag{6}$$

For $E/kT\to\infty$ at fixed $u$ and $Nw/p$, the fraction tends to 1. In the same limit (5) gives $kT\lambda\to0$, so the relative temperature change over a few $kT$ of $\zeta$ also vanishes. If the stretch of data contains both half-height points of the weight, the measured peak then takes the properties of Step 3: position $E+kT\ln g$, height $N/4$, width $4\ln(1+\sqrt2)\,kT$.

The half-height points lie where $f(1-f)=1/8$, that is, at $f=(1\mp1/\sqrt2)/2$. In a sample with a single acceptor level, (3) with $p>0$ gives $f>N_D/N$. The lower point can then be reached only if $N_D/N<(1-1/\sqrt2)/2$, or 0.146.

At finite $E/kT$ these values are a first pass. For $g>1$, (6) puts $H$ below $N/4$ at $u=0$. Since $\lambda$ can be taken from the data, a second pass divides the height by the bracket of (4) evaluated at $u=0$:
$$N \approx \frac{4H_{\max}}{1-kT\lambda\ln g}. \tag{7}$$
This treats the maximum as if it lay at $u=0$. Fitting (4) to the whole curve removes that approximation.

## Step 5: which levels are crossed

The weight $w_i$ of a level reaches its maximum if the Fermi level passes through $u_i=0$, that is, if $f_i$ passes through $1/2$. The level is then said to be crossed. From (1) and (2),
$$f_i = \frac{K_i}{K_i+p},\quad K_i=\frac{N_V}{g}e^{-E_i/kT},\qquad \frac{1-f_{\rm B}}{f_{\rm B}} = e^{-(E_{\rm In}-E_{\rm B})/kT}\,\frac{1-f_{\rm In}}{f_{\rm In}}. \tag{8}$$

**Case $0<N_D<N_{\rm B}$.** By (8), $f_{\rm B}>f_{\rm In}$, so (3) keeps $f_{\rm B}$ above $N_D/(N_{\rm B}+N_{\rm In})$. As $T\to0$, $K_{\rm B}\to0$ and hence $p=K_{\rm B}(1-f_{\rm B})/f_{\rm B}\to0$. Then (3) keeps $f_{\rm B}$ away from 1, (8) sends $f_{\rm In}$ to zero, and $f_{\rm B}\to N_D/N_{\rm B}$. If this starting value is below $1/2$ and boron becomes mostly ionised on warming, the boron level is crossed.

**Case $N_{\rm B}<N_D<N_{\rm B}+N_{\rm In}$.** Since $f_{\rm B}\le1$ and $p>0$, (3) requires $f_{\rm In}>\varphi$ with $\varphi=(N_D-N_{\rm B})/N_{\rm In}$. Equation (8) then gives
$$w_{\rm B} < 1-f_{\rm B} < e^{-(E_{\rm In}-E_{\rm B})/kT}\,\frac{1-\varphi}{\varphi}. \tag{9}$$
Wherever the right-hand side is below $1/2$, boron stays more than half ionised and its level is not crossed.

## Numerical illustration: a model In and B co-doped Si sample

The sample has $N_{\rm B}$ = 2 × 10¹⁵ cm⁻³, $N_{\rm In}$ = 10¹⁶ cm⁻³ and $N_D$ = 6 × 10¹⁴ cm⁻³. The assumed model parameters are $E_{\rm B}$ = 0.045 eV, $E_{\rm In}$ = 0.16 eV, $g$ = 4 and $m_h$ = 0.8 free-electron masses. The results below belong to this model.

Inserting (8) into (3) gives a cubic equation for $p$. Its positive root at each temperature replaces the Hall reading, (1) supplies $\zeta$, and (4) with (5) supplies $H$. As $T\to0$ the ionised boron fraction tends to 0.300, below $1/2$, and both levels are crossed on warming. The two maxima of $H$ read as follows.

| Quantity | B peak | In peak |
|---|---|---|
| $T$ at maximum (K) | 70.6 | 271 |
| $p$ (cm⁻³) | 3.49 × 10¹⁴ | 5.61 × 10¹⁵ |
| $\zeta$ (eV) | 0.0528 | 0.185 |
| $H_{\max}$ (cm⁻³) | 3.69 × 10¹⁴ | 2.06 × 10¹⁵ |
| Level, first pass: $\zeta-kT\ln g$ (eV) | 0.0444 | 0.153 |
| Density, first pass: $4H_{\max}$ (cm⁻³) | 1.48 × 10¹⁵ | 8.25 × 10¹⁵ |
| Density, second pass: (7) (cm⁻³) | 2.05 × 10¹⁵ | 1.03 × 10¹⁶ |

Both first-pass densities are too low, and (7) brings both closer to the values put in. The indium peak has a full width at half maximum of 0.104 eV. That is 4.43 $kT$ with $T$ taken at the maximum, wider than the fixed-temperature weight, because the sample warms from 204 K to 369 K between the half-height points.

The neglect of electrons can be checked at the upper half-height point. Take the compiled Si band gap of 1.12 eV (Wing 2021, 300 K), assumed to hold there too, and an assumed conduction-band density of states equal to $N_V$. The electron density is then 3.25 × 10⁷ cm⁻³, less than a millionth of the hole density.

Raising $N_D$ to 4 × 10¹⁵ cm⁻³, above $N_{\rm B}$, removes the boron crossing at the former boron peak temperature: there (9) limits $w_{\rm B}$ to less than 2.49 × 10⁻⁸, compared with $1/4$ at a crossing.